# Helix period, chiral wall energy and the critical Dzyaloshinskii-Moriya constant: a numerical check

```python
# Result under test, for a unit vector m(x) with energy density
#   w = A |m'|^2 + K (1 - m_z^2) - D e.(m x m'),   e perpendicular to z:
#   helix period 4 pi A/D (K = 0), wall energy 4 sqrt(AK) - pi D,
#   uniform ground state lost at Dc = 4 sqrt(AK)/pi, and above Dc a soliton
#   lattice with D/Dc = E(k)/k and period 4 sqrt(A/K) k K(k).
# A: exchange stiffness (pJ/m), K: easy-axis anisotropy (MJ/m^3),
# D: Dzyaloshinskii-Moriya constant (mJ/m^2), lengths in nm.
# These units are consistent: A/length, K*length and D are all in mJ/m^2.
import numpy as np
import sympy as sp
from scipy.linalg import solveh_banded
from scipy.optimize import minimize, brentq
from scipy.special import ellipk, ellipe

A, K = 10.0, 0.4
D_low, D_near, D_high = 2.0, 2.6, 3.0
root = np.sqrt(A * K)
delta = np.sqrt(A / K)
Dc = 4 * root / np.pi
Y_AXIS = np.array([0.0, 1.0, 0.0])
Z_AXIS = np.array([0.0, 0.0, 1.0])
CROSS_E = np.cross(np.eye(3), Y_AXIS)          # b @ CROSS_E = b x e, e = y
rng = np.random.default_rng(4)


def wall_formula(D):
    return 4 * root - np.pi * D


# ---------- symbolic identities from the vector definition ----------
x = sp.symbols('x', real=True)
As, Ks, Ds = sp.symbols('A K D', positive=True)
mx, my, mz = [sp.Function(n)(x) for n in ('mx', 'my', 'mz')]
mv = sp.Matrix([mx, my, mz])
twist = mv.cross(mv.diff(x))
interfacial = mz * mx.diff(x) - mx * mz.diff(x)
curl = sp.Matrix([0, -mz.diff(x), my.diff(x)])
assert sp.expand(twist[1] - interfacial) == 0
assert sp.expand(-twist[0] - mv.dot(curl)) == 0

be, ps = sp.Function('beta')(x), sp.Function('psi')(x)
mt = sp.Matrix([sp.cos(be) * sp.sin(ps), sp.sin(be),
                sp.cos(be) * sp.cos(ps)])
dmt = mt.diff(x)
w_vector = (As * dmt.dot(dmt) + Ks * (1 - mt[2]**2)
            - Ds * mt.cross(dmt)[1])
w_split = (As * be.diff(x)**2 + Ks * sp.sin(be)**2 + sp.cos(be)**2
           * (As * ps.diff(x)**2 + Ks * sp.sin(ps)**2 - Ds * ps.diff(x)))
assert sp.simplify(w_vector - w_split) == 0


# ---------- chain of three-component spins ----------
def normalize(v):
    return v / np.linalg.norm(v, axis=1, keepdims=True)


def site_weights(count, h):
    weight = np.full(count, h)
    weight[[0, -1]] = h / 2
    return weight


def chain_energy(m, h, Kc, D):
    """Energy per area and its gradient for spins m with spacing h, e = y."""
    diff = m[1:] - m[:-1]
    weight = site_weights(len(m), h)
    b_cross = m[1:] @ CROSS_E
    energy = (A * np.sum(diff**2) / h - D * np.sum(m[:-1] * b_cross)
              + Kc * np.sum(weight * (m[:, 0]**2 + m[:, 1]**2)))
    grad = np.zeros_like(m)
    grad[1:] += 2 * A * diff / h + D * (m[:-1] @ CROSS_E)
    grad[:-1] -= 2 * A * diff / h + D * b_cross
    grad[:, :2] += 2 * Kc * weight[:, None] * m[:, :2]
    return energy, grad


def relax(start, h, Kc, D, fixed_ends):
    """Damped Newton descent on unit vectors, free to leave any plane.

    Returns only at a state with vanishing torque whose stiffness matrix,
    raised by a tiny shift that covers zero modes, is positive definite."""
    first = 1 if fixed_ends else 0
    last = len(start) - first
    count = last - first
    onsite = np.full((len(start), 3), 4 * A / h)
    onsite[[0, -1]] = 2 * A / h
    onsite[:, :2] += 2 * Kc * site_weights(len(start), h)[:, None]
    couple = -2 * A / h * np.eye(3) - D * CROSS_E.T
    m = start.copy()
    energy, grad = chain_energy(m, h, Kc, D)
    shift = 1.0
    for _ in range(4000):
        u, g = m[first:last], grad[first:last]
        helper = np.eye(3)[np.argmin(np.abs(u), axis=1)]
        t1 = normalize(np.cross(u, helper))
        T = np.stack([t1, np.cross(u, t1)], axis=1)   # two tangents per spin
        torque = np.einsum('nci,ni->nc', T, g)
        local = onsite[first:last] - np.sum(g * u, axis=1)[:, None]
        own = (T * local[:, None, :]) @ T.transpose(0, 2, 1)
        link = (T[:-1] @ couple) @ T[1:].transpose(0, 2, 1)
        band = np.zeros((4, 2 * count))               # lower banded storage
        band[0, 0::2], band[0, 1::2] = own[:, 0, 0], own[:, 1, 1]
        band[1, 0::2] = own[:, 1, 0]
        band[2, 0:-2:2], band[3, 0:-2:2] = link[:, 0, 0], link[:, 0, 1]
        band[1, 1:-2:2], band[2, 1:-2:2] = link[:, 1, 0], link[:, 1, 1]
        stationary = np.max(np.abs(torque)) < 1e-8
        band[0] += 1e-5 if stationary else shift
        try:
            step = solveh_banded(band, -torque.ravel(), lower=True)
        except np.linalg.LinAlgError:
            if stationary:                            # saddle: disturb it
                m[first:last] = normalize(
                    u + 1e-3 * rng.standard_normal(u.shape))
                energy, grad = chain_energy(m, h, Kc, D)
                shift = 1.0
            else:
                shift *= 4
            continue
        if stationary:
            return energy, m
        move = np.einsum('nc,nci->ni', step.reshape(-1, 2), T)
        longest = np.max(np.linalg.norm(move, axis=1))
        move *= min(1.0, 0.5 / longest)
        trial = m.copy()
        trial[first:last] = normalize(u + move)
        e_trial, g_trial = chain_energy(trial, h, Kc, D)
        if e_trial <= energy + 1e-11:                 # allows for rounding
            m, energy, grad = trial, e_trial, g_trial
            shift = max(shift / 4, 1e-7)
        else:
            shift *= 4
    raise AssertionError("spin chain did not reach a minimum")


# Helix: free ends, K = 0, started from a disturbed uniform state
h_helix, n_helix = 0.5, 201
start = normalize(Z_AXIS + 0.2 * rng.standard_normal((n_helix, 3)))
e_helix, m_helix = relax(start, h_helix, 0.0, D_low, False)
angle = np.unwrap(np.arctan2(m_helix[:, 0], m_helix[:, 2]))
length_helix = h_helix * (n_helix - 1)
period_chain = 2 * np.pi * length_helix / (angle[-1] - angle[0])
period_low = 4 * np.pi * A / D_low
assert abs(period_chain / period_low - 1) < 3e-3   # lattice error of order h^2
assert np.max(np.abs(m_helix[:, 1])) < 0.02
assert abs(e_helix / length_helix + D_low**2 / (4 * A)) < 1e-3

# Walls: fixed ends +z and -z, started too wide and in a wrong plane
h = 0.25
grid = np.arange(-160, 161) * h


def wall_texture(width, azimuth):
    theta = 2 * np.arctan(np.exp(grid / width))
    m = np.column_stack([np.sin(theta) * np.cos(azimuth),
                         np.sin(theta) * np.sin(azimuth), np.cos(theta)])
    m[0], m[-1] = Z_AXIS, -Z_AXIS
    return m


wall_energy, wall_width = {}, {}
for D in (0.0, D_low, D_high):
    wall_energy[D], m = relax(wall_texture(2 * delta, 1.2), h, K, D, True)
    wall_width[D] = h * np.sum(1 - m[:, 2]**2) / 2
    assert abs(wall_energy[D] - wall_formula(D)) < 0.01   # error of order h^2
    assert abs(wall_width[D] - delta) < 0.02
Dc_chain = D_low + (D_high - D_low) * wall_energy[D_low] / (
    wall_energy[D_low] - wall_energy[D_high])
assert abs(Dc_chain - Dc) < 0.005

turned = {}
for degrees in (60, 90, 180):
    phi = np.radians(degrees)
    turned[degrees] = chain_energy(wall_texture(delta, phi), h, K, D_low)[0]
    assert abs(turned[degrees] - 4 * root
               + np.pi * D_low * np.cos(phi)) < 0.02

# Closed textures from +z back to +z, planar and strongly disturbed starts
s_box = (grid - grid[0]) / (grid[-1] - grid[0])
starts = []
for amplitude in (0.0, 0.5, 0.8, 0.8):
    turn = 2 * np.pi * s_box
    v = np.column_stack([np.sin(turn), 0 * turn, np.cos(turn)])
    for n in range(1, 5):
        v = v + (amplitude * np.sin(n * np.pi * s_box)[:, None]
                 * rng.standard_normal(3) / n)
    v = normalize(v)
    v[0], v[-1] = Z_AXIS, Z_AXIS
    starts.append(v)
below = [relax(v, h, K, 0.98 * Dc, True)[0] for v in starts]
above = relax(starts[0], h, K, 1.10 * Dc, True)[0]
assert min(below) > -0.01
assert above < -1.4

# ---------- bound on G that controls departures from the plane ----------
psi = np.linspace(0, np.pi, 4001)
G_ratio = []
for C in (0.0, 0.01, 0.1, 1.0, 10.0):
    g = 2 * np.sqrt(A * (K * np.sin(psi)**2 + C))
    steps = (g[1:] + g[:-1]) / 2 * (psi[1] - psi[0])
    G = np.concatenate([[0.0], np.cumsum(steps)])
    G -= G[-1] * psi / np.pi
    G_ratio.append(np.max(np.abs(G)) / root)
assert max(G_ratio) < np.pi / 4


# ---------- soliton lattice: elliptic formula against Fourier series ----------
def lattice_formula(D):
    k = brentq(lambda t: ellipe(t * t) / t - D / Dc, 1e-6, 1 - 1e-13)
    return k, K * (1 / k**2 - 1), 4 * delta * k * ellipk(k * k)


phase = 2 * np.pi * np.arange(256) / 256
orders = 2 * np.arange(1, 13)
sines = np.sin(np.outer(orders, phase))
cosines = orders[:, None] * np.cos(np.outer(orders, phase))


def series_energy(p, D):
    """Mean energy density and gradient; p = (wave number, sine amplitudes)."""
    q, b = p[0], p[1:]
    theta, slope = phase + b @ sines, 1 + b @ cosines
    mean_sq = np.mean(slope**2)
    value = A * q * q * mean_sq + K * np.mean(np.sin(theta)**2) - D * q
    grad_b = (2 * A * q * q * (cosines @ slope)
              + K * (sines @ np.sin(2 * theta))) / len(phase)
    return value, np.concatenate([[2 * A * q * mean_sq - D], grad_b])


lattice, series = {}, {}
for D in (D_near, D_high):
    lattice[D] = lattice_formula(D)
    guess = np.concatenate([[D / (2 * A)], np.zeros(len(orders))])
    res = minimize(series_energy, guess, args=(D,), jac=True, method='BFGS',
                   options=dict(gtol=1e-9, maxiter=2000))
    series[D] = (res.fun, 2 * np.pi / res.x[0])
    assert abs(series[D][0] + lattice[D][1]) < 1e-5
    assert abs(series[D][1] / lattice[D][2] - 1) < 2e-3
rigid = series_energy(np.concatenate([[D_high / (2 * A)],
                                      np.zeros(len(orders))]), D_high)[0]
period_high = 4 * np.pi * A / D_high
D_large = 20 * Dc
assert abs(lattice_formula(D_large)[2] * D_large / (4 * np.pi * A) - 1) < 1e-3
assert lattice_formula(Dc * (1 + 1e-6))[2] > 2 * lattice[D_near][2]

# ---------- ripple stiffness of the uniform state ----------
D_ripple = 6.0
n_r = 15
box = 2 * (2 * np.pi * 2 * A / D_ripple)
h_r = box / n_r
wave = 2 * np.pi * np.fft.fftfreq(n_r, d=h_r)
derivative = np.real(np.fft.ifft(
    1j * wave[:, None] * np.fft.fft(np.eye(n_r), axis=0), axis=0))


def ripple_energy(u, axis):
    a, b = u[:n_r], u[n_r:]
    m = np.column_stack([a, b, np.sqrt(1 - a * a - b * b)])
    dm = derivative @ m
    return np.sum(A * np.sum(dm**2, axis=1) + K * (1 - m[:, 2]**2)
                  - D_ripple * (np.cross(m, dm) @ axis))


def lowest_stiffness(axis):
    n, step = 2 * n_r, 1e-3
    unit = step * np.eye(n)
    H = np.zeros((n, n))
    for a in range(n):
        for b in range(a + 1):
            H[a, b] = H[b, a] = (
                ripple_energy(unit[a] + unit[b], axis)
                - ripple_energy(unit[a] - unit[b], axis)
                - ripple_energy(unit[b] - unit[a], axis)
                + ripple_energy(-unit[a] - unit[b], axis)) / (4 * step**2)
    return np.linalg.eigvalsh(H)[0] / 2


stiff_perp = lowest_stiffness(Y_AXIS)
stiff_par = lowest_stiffness(Z_AXIS)
assert abs(stiff_perp - K) < 1e-3
assert abs(stiff_par - (K - D_ripple**2 / (4 * A))) < 1e-3

# ---------- numbers for the text ----------
print(f"exchange stiffness A = {A:.1f} pJ/m")
print(f"anisotropy K = {K:.2f} MJ/m^3")
print(f"sqrt(AK) = {root:.3f} mJ/m^2")
print(f"wall width parameter sqrt(A/K) = {delta:.3f} nm")
print(f"critical D, formula = {Dc:.4f} mJ/m^2")
print(f"critical D, relaxed walls = {Dc_chain:.4f} mJ/m^2")
print(f"K=0, D={D_low:.1f} mJ/m^2: helix period, formula = {period_low:.2f} nm")
print(f"K=0, D={D_low:.1f} mJ/m^2: helix period, chain = {period_chain:.2f} nm")
print(f"K=0, D={D_high:.1f} mJ/m^2: helix period, formula = {period_high:.2f} nm")
for D in wall_energy:
    print(f"D={D:.1f} mJ/m^2: wall energy, formula = {wall_formula(D):.4f} mJ/m^2")
    print(f"D={D:.1f} mJ/m^2: wall energy, chain = {wall_energy[D]:.4f} mJ/m^2")
    print(f"D={D:.1f} mJ/m^2: width parameter, chain = {wall_width[D]:.3f} nm")
for degrees, value in turned.items():
    print(f"D={D_low:.1f} mJ/m^2, azimuth {degrees} deg: wall = {value:.3f} mJ/m^2")
print(f"full turn at 0.98 Dc: energy = {below[0]:.3f} mJ/m^2")
print(f"full turn at 1.10 Dc: energy = {above:.3f} mJ/m^2")
print(f"max |G|/sqrt(AK) at C=0 = {G_ratio[0]:.3f} (no unit)")
for D in lattice:
    k, C, L = lattice[D]
    print(f"D={D:.1f} mJ/m^2: D/Dc = {D / Dc:.4f}, modulus k = {k:.5f} (no unit)")
    print(f"D={D:.1f} mJ/m^2: lattice energy, formula = {-C:.5f} MJ/m^3")
    print(f"D={D:.1f} mJ/m^2: lattice energy, series = {series[D][0]:.5f} MJ/m^3")
    print(f"D={D:.1f} mJ/m^2: lattice period, formula = {L:.2f} nm")
    print(f"D={D:.1f} mJ/m^2: lattice period, series = {series[D][1]:.2f} nm")
print(f"D={D_high:.1f} mJ/m^2: undistorted helix energy = {rigid:.5f} MJ/m^3")
print(f"ripple test: D = {D_ripple:.1f} mJ/m^2")
print(f"lowest stiffness, e perpendicular to z = {stiff_perp:.4f} MJ/m^3")
print(f"lowest stiffness, e parallel to z = {stiff_par:.4f} MJ/m^3")
print(f"ripple threshold for e parallel to z = {2 * root:.3f} mJ/m^2")
print("every check passed")
```

Output:

```
exchange stiffness A = 10.0 pJ/m
anisotropy K = 0.40 MJ/m^3
sqrt(AK) = 2.000 mJ/m^2
wall width parameter sqrt(A/K) = 5.000 nm
critical D, formula = 2.5465 mJ/m^2
critical D, relaxed walls = 2.5467 mJ/m^2
K=0, D=2.0 mJ/m^2: helix period, formula = 62.83 nm
K=0, D=2.0 mJ/m^2: helix period, chain = 62.88 nm
K=0, D=3.0 mJ/m^2: helix period, formula = 41.89 nm
D=0.0 mJ/m^2: wall energy, formula = 8.0000 mJ/m^2
D=0.0 mJ/m^2: wall energy, chain = 7.9992 mJ/m^2
D=0.0 mJ/m^2: width parameter, chain = 4.998 nm
D=2.0 mJ/m^2: wall energy, formula = 1.7168 mJ/m^2
D=2.0 mJ/m^2: wall energy, chain = 1.7173 mJ/m^2
D=2.0 mJ/m^2: width parameter, chain = 5.000 nm
D=3.0 mJ/m^2: wall energy, formula = -1.4248 mJ/m^2
D=3.0 mJ/m^2: wall energy, chain = -1.4236 mJ/m^2
D=3.0 mJ/m^2: width parameter, chain = 5.001 nm
D=2.0 mJ/m^2, azimuth 60 deg: wall = 4.858 mJ/m^2
D=2.0 mJ/m^2, azimuth 90 deg: wall = 7.999 mJ/m^2
D=2.0 mJ/m^2, azimuth 180 deg: wall = 14.281 mJ/m^2
full turn at 0.98 Dc: energy = 0.343 mJ/m^2
full turn at 1.10 Dc: energy = -1.577 mJ/m^2
max |G|/sqrt(AK) at C=0 = 0.421 (no unit)
D=2.6 mJ/m^2: D/Dc = 1.0210, modulus k = 0.99501 (no unit)
D=2.6 mJ/m^2: lattice energy, formula = -0.00402 MJ/m^3
D=2.6 mJ/m^2: lattice energy, series = -0.00402 MJ/m^3
D=2.6 mJ/m^2: lattice period, formula = 73.59 nm
D=2.6 mJ/m^2: lattice period, series = 73.59 nm
D=3.0 mJ/m^2: D/Dc = 1.1781, modulus k = 0.94393 (no unit)
D=3.0 mJ/m^2: lattice energy, formula = -0.04893 MJ/m^3
D=3.0 mJ/m^2: lattice energy, series = -0.04893 MJ/m^3
D=3.0 mJ/m^2: lattice period, formula = 47.91 nm
D=3.0 mJ/m^2: lattice period, series = 47.91 nm
D=3.0 mJ/m^2: undistorted helix energy = -0.02500 MJ/m^3
ripple test: D = 6.0 mJ/m^2
lowest stiffness, e perpendicular to z = 0.4000 MJ/m^3
lowest stiffness, e parallel to z = -0.5000 MJ/m^3
ripple threshold for e parallel to z = 4.000 mJ/m^2
every check passed
```
